# Random silica networks by bond transposition, relaxation and Metropolis acceptance: a program that tests the result

```python
"""Continuous random network of silica by bond transpositions.

Result under test: exchanging two oxygens between linked silicons B and C
(chain A-O1-B-O2-C-O3-D becomes A-O1-C-O2-B-O3-D) keeps Si fourfold and O
twofold; uniform draws make the proposal symmetric, so Metropolis acceptance
has the Boltzmann law over networks if the energy depends on the network only.

rows[s]  : the four oxygens held by silicon s
ends[o]  : the two silicons that hold oxygen o
x        : positions in nm, silicons first, then oxygens
Energies are in eV, lengths in nm; kT is a search parameter in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.sparse.csgraph import shortest_path, connected_components
from scipy.spatial.distance import cdist
from scipy.special import erfc

rng = np.random.default_rng(12)
N = 64                          # silicon atoms
DENSITY = 2.20                  # g/cm3, rough value for dense silica
MASS = 28.085 + 2 * 15.999      # u per SiO2
L = (N * MASS * const.atomic_mass * 1e3 / DENSITY) ** (1 / 3) * 1e7  # nm
B0, KB = 0.161, 3000.0          # Si-O length (nm), stretching (eV/nm2)
KSI, KO, COS_O = 4.0, 0.8, -0.8  # bending (eV), preferred cos(Si-O-Si)
KREP, SKIN = 1000.0, 0.10       # contact stiffness (eV/nm2), list margin (nm)
CUT_SS, CUT_SO, CUT_OO = 0.36, 0.30, 0.28   # contact distances (nm)
SI = np.repeat(np.arange(N), 4)
OFF = 1.0 - np.eye(4)
ALL = np.arange(3 * N)
CUT = np.full((3 * N, 3 * N), CUT_OO)
CUT[:N, :N] = CUT_SS
CUT[:N, N:] = CUT_SO
CUT[np.tril_indices(3 * N)] = -1.0
evaluations = 0


def ends_of(rows):
    ends = [[] for _ in range(2 * len(rows))]
    for s, row in enumerate(rows):
        for o in row:
            ends[o].append(s)
    return ends


def transposition(rows, ends, o2, i, j):
    """Exchange one further oxygen of B with one of C; None if forbidden."""
    b, c = ends[o2]
    o1 = [o for o in rows[b] if o != o2][i]
    o3 = [o for o in rows[c] if o != o2][j]
    a = sum(ends[o1]) - b
    d = sum(ends[o3]) - c
    if set(rows[a]) & set(rows[c]) or set(rows[b]) & set(rows[d]):
        return None
    new = [list(row) for row in rows]
    new[b][rows[b].index(o1)] = o3
    new[c][rows[c].index(o3)] = o1
    return new, (a, b, c, d, o1, o3)


def seven_site_test():
    """Enumerate all fourfold networks on 7 sites and solve the chain."""
    weights = [8 ** a + 8 ** b for a, b in itertools.combinations(range(7), 2)]
    target = 2 * sum(8 ** k for k in range(7))
    # complements of fourfold networks are twofold networks with 7 links
    total = sum(1 for c in itertools.combinations(weights, 7)
                if sum(c) == target)
    rows = [[] for _ in range(7)]
    oxygen = 0
    for a, b in itertools.combinations(range(7), 2):
        if (b - a) % 7 not in (1, 6):
            rows[a].append(oxygen)
            rows[b].append(oxygen)
            oxygen += 1

    def key(r):
        return tuple(sorted(tuple(e) for e in ends_of(r)))

    index, networks, draws = {key(rows): 0}, [rows], {}
    for source, r in enumerate(networks):      # the list grows as we go
        ends = ends_of(r)
        for o2, i, j in itertools.product(range(14), range(3), range(3)):
            move = transposition(r, ends, o2, i, j)
            if move is None:
                continue
            k = key(move[0])
            if k not in index:
                index[k] = len(networks)
                networks.append(move[0])
            pair = (source, index[k])
            draws[pair] = draws.get(pair, 0) + 1
    n = len(networks)
    proposal = np.zeros((n, n))
    for (a, b), count in draws.items():
        proposal[a, b] = count / 126
    asymmetry = np.abs(proposal - proposal.T).max()
    e = rng.uniform(0, 3, n)                   # arbitrary energies over kT
    walk = proposal * np.minimum(1, np.exp(e[:, None] - e[None, :]))
    np.fill_diagonal(walk, 0)
    np.fill_diagonal(walk, 1 - walk.sum(1))
    system = walk.T - np.eye(n)
    system[-1] = 1
    stationary = np.linalg.solve(system, np.eye(n)[-1])
    boltzmann = np.exp(-e) / np.exp(-e).sum()
    error = np.abs(stationary / boltzmann - 1).max()
    assert n == total and asymmetry < 1e-14 and error < 1e-8
    return n, total, asymmetry, error


def crystal():
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.array(list(itertools.product(range(2), repeat=3)))
    si = (cells[:, None] + basis[None]).reshape(-1, 3) * L / 2
    d = si[None] - si[:, None]
    d -= L * np.round(d / L)
    near = np.linalg.norm(d, axis=2) < 0.25 * L
    rows, oxygens = [[] for _ in range(N)], []
    for i, j in zip(*np.nonzero(np.triu(near, 1))):
        rows[i].append(len(oxygens))
        rows[j].append(len(oxygens))
        oxygens.append(si[i] + d[i, j] / 2)
    return np.vstack([si, oxygens]), rows


def bond_tables(rows):
    """Oxygen of each bond, the two bonds of each oxygen, partner bonds."""
    o = np.array(rows).ravel()
    pair = np.argsort(o, kind="stable").reshape(-1, 2)
    partner = np.empty_like(o)
    partner[pair[:, 0]] = pair[:, 1]
    partner[pair[:, 1]] = pair[:, 0]
    return o, pair, partner


def contact_list(x, topo, box):
    """Pairs more than two bonds apart that may come into contact."""
    o, pair, _ = topo
    reach = CUT.copy()
    reach[SI, N + o] = -1
    a, b = SI[pair[:, 0]], SI[pair[:, 1]]
    reach[a, b] = -1
    reach[b, a] = -1
    ox = N + o.reshape(N, 4)
    reach[ox[:, :, None], ox[:, None, :]] = -1
    d = x[:, None] - x[None]
    d -= box * np.round(d / box)
    d2 = np.einsum("ijk,ijk->ij", d, d)
    i, j = np.nonzero(d2 < np.clip(reach + SKIN, 0, None) ** 2)
    return i, j, reach[i, j]


def energy_gradient(x, topo, contacts, box=L):
    global evaluations
    evaluations += 1
    o, pair, partner = topo
    d = x[N + o] - x[SI]
    d -= box * np.round(d / box)
    r = np.sqrt(np.einsum("ij,ij->i", d, d))
    u = d / r[:, None]
    u4 = u.reshape(N, 4, 3)
    v = u[partner]
    stretch = r - B0
    bend_si = (u4 @ u4.transpose(0, 2, 1) + 1 / 3) * OFF
    bend_o = np.einsum("ij,ij->i", u, v) - COS_O
    e = (0.5 * KB * (stretch @ stretch) + 0.25 * KSI * np.sum(bend_si ** 2)
         + 0.25 * KO * (bend_o @ bend_o))
    gu = KSI * (bend_si @ u4).reshape(-1, 3) + KO * bend_o[:, None] * v
    along = np.einsum("ij,ij->i", gu, u)
    gd = gu / r[:, None] + (KB * stretch - along / r)[:, None] * u
    g = np.empty_like(x)
    g[:N] = -gd.reshape(N, 4, 3).sum(1)
    g[N:] = gd[pair[:, 0]] + gd[pair[:, 1]]
    i, j, cut = contacts
    w = x[i] - x[j]
    w -= box * np.round(w / box)
    s2 = np.einsum("ij,ij->i", w, w)
    close = np.flatnonzero(s2 < cut * cut)
    if close.size:
        s = np.sqrt(s2[close])
        overlap = cut[close] - s
        e += 0.5 * KREP * (overlap @ overlap)
        f = (KREP * overlap / s)[:, None] * w[close]
        np.subtract.at(g, i[close], f)
        np.add.at(g, j[close], f)
    return float(e), g


def relax(x, topo, free=ALL, steps=200, ftol=1e-5, box=L):
    """Minimize over the free atoms; energy returned with a fresh list."""
    unit = 0.02                                # nm, sets the first step
    contacts = contact_list(x, topo, box)
    work, start = x.copy(), x[free]

    def objective(y):
        work[free] = start + unit * y.reshape(-1, 3)
        e, g = energy_gradient(work, topo, contacts, box)
        return e, unit * g[free].ravel()

    res = minimize(objective, np.zeros(start.size), jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=steps, ftol=ftol, gtol=1e-7))
    out = x.copy()
    out[free] = start + unit * res.x.reshape(-1, 3)
    return energy_gradient(out, topo, contact_list(out, topo, box), box)[0], out


def relax_tightly(x, topo, box=L):
    for _ in range(2):
        e, x = relax(x, topo, steps=1200, ftol=1e-13, box=box)
    return e, x


def bridge(x, links):
    """Put each listed oxygen midway between its two silicons."""
    y = x.copy()
    for o, s, t in links:
        gap = y[t] - y[s]
        gap -= L * np.round(gap / L)
        y[N + o] = y[s] + gap / 2
    return y


def neighbourhood(rows, seeds):
    ends = ends_of(rows)
    si = {t for s in seeds for o in rows[s] for t in ends[o]} | set(seeds)
    ox = {o for s in si for o in rows[s]}
    return np.array(sorted(si) + [N + o for o in sorted(ox)])


def random_move(rows):
    o2, i, j = (int(rng.integers(n)) for n in (2 * N, 3, 3))
    return transposition(rows, ends_of(rows), o2, i, j)


dropped = []                                   # trials rejected early


def metropolis_step(x, rows, e, kT):
    move = random_move(rows)
    if move is None:
        return x, rows, e, "forbidden"
    new, (a, b, c, d, o1, o3) = move
    threshold = e - kT * np.log(1 - rng.random())
    y = bridge(x, [(o1, a, c), (o3, b, d)])
    topo = bond_tables(new)
    local = neighbourhood(new, (a, b, c, d))
    for free, steps, margin in ((local, 20, 4.0), (ALL, 25, 1.0),
                                (ALL, 200, 0.0)):
        e_new, y = relax(y, topo, free, steps)
        if e_new > threshold + margin:
            if margin > 0:
                dropped.append((y, topo, threshold))
                return x, rows, e, "early"
            return x, rows, e, "late"
    return y, new, e_new, "accepted"


def image_distances(x, box=L):
    w = x % box
    shifts = itertools.product((-box, 0, box), repeat=3)
    return np.min([cdist(w, w + np.array(s)) for s in shifts], axis=0)


def bond_graph(rows):
    graph = np.zeros((3 * N, 3 * N))
    for s, row in enumerate(rows):
        for o in row:
            graph[s, N + o] = graph[N + o, s] = 1
    return graph


def energy_by_definition(x, rows):
    """Explicit sums from distances, angles by the law of cosines."""
    D = image_distances(x)

    def cosine(centre, p, q):
        r, s = D[centre, p], D[centre, q]
        return (r * r + s * s - D[p, q] ** 2) / (2 * r * s)

    e = 0.0
    for s, row in enumerate(rows):
        e += sum(0.5 * KB * (D[s, N + o] - B0) ** 2 for o in row)
        e += sum(0.5 * KSI * (cosine(s, N + o, N + p) + 1 / 3) ** 2
                 for o, p in itertools.combinations(row, 2))
    for o, (s, t) in enumerate(ends_of(rows)):
        e += 0.5 * KO * (cosine(N + o, s, t) - COS_O) ** 2
    hops = shortest_path(bond_graph(rows), unweighted=True)
    far = (hops > 2) & (CUT > 0)
    return e + 0.5 * KREP * np.sum(np.maximum(CUT[far] - D[far], 0) ** 2)


def geometry(x, topo):
    o, pair, _ = topo
    d = x[N + o] - x[SI]
    d -= L * np.round(d / L)
    r = np.linalg.norm(d, axis=1)
    u = d / r[:, None]
    u4 = u.reshape(N, 4, 3)
    i, j = np.triu_indices(4, 1)
    at_si = np.sum(u4[:, i] * u4[:, j], axis=2).ravel()
    at_o = np.sum(u[pair[:, 0]] * u[pair[:, 1]], axis=1)
    return (r, np.degrees(np.arccos(np.clip(at_si, -1, 1))),
            np.degrees(np.arccos(np.clip(at_o, -1, 1))))


def ring_sizes(rows):
    """Shortest ring (in Si atoms) through each O-Si-O angle."""
    links = np.zeros((N, N))
    for s, t in ends_of(rows):
        links[s, t] = links[t, s] = 1
    sizes = []
    for s in range(N):
        cut = links.copy()
        cut[s] = 0
        cut[:, s] = 0
        near = np.flatnonzero(links[s])
        paths = shortest_path(cut, unweighted=True, indices=near)
        sizes += [paths[a, near[b]] + 2
                  for a, b in itertools.combinations(range(4), 2)]
    return np.array(sizes)


def bragg(x):
    """Mean intensity of the crystal's 111 reflections, divided by N^2."""
    hkl = np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])
    phase = np.exp(2j * np.pi * (x[:N] @ (2 * hkl.T)) / L)
    return np.mean(np.abs(phase.sum(0)) ** 2) / N ** 2


def pressure(x, topo, box):
    h, es = 1e-5, []
    for f in (1 + h, 1 - h):
        es.append(energy_gradient(x * f, topo,
                                  contact_list(x * f, topo, box * f),
                                  box * f)[0])
    return -(es[0] - es[1]) / (box ** 3 * ((1 + h) ** 3 - (1 - h) ** 3))


def far_coulomb(x, rows, alpha):
    """Ewald energy less the pairs one or two bonds apart, in eV."""
    q = np.r_[np.full(N, 2.0), np.full(2 * N, -1.0)]
    ke = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
    D = image_distances(x)
    np.fill_diagonal(D, np.inf)
    qq = np.outer(q, q)
    real = 0.5 * np.sum(qq * erfc(alpha * D) / D)
    n = np.array([v for v in itertools.product(range(-10, 11), repeat=3)
                  if v > (0, 0, 0)])           # half of the wave vectors
    k = 2 * np.pi * n / L
    k2 = np.sum(k * k, axis=1)
    S = np.exp(1j * (k @ x.T)) @ q
    wave = 4 * np.pi / L ** 3 * np.sum(np.exp(-k2 / (4 * alpha ** 2)) / k2
                                       * np.abs(S) ** 2)
    own = alpha / np.sqrt(np.pi) * np.sum(q * q)
    hops = shortest_path(bond_graph(rows), unweighted=True)
    near = (hops > 0) & (hops <= 2)
    return ke * (real + wave - own - 0.5 * np.sum(qq[near] / D[near]))


def log_stiffness(x, topo):
    """Sum of log curvatures; modes under 1 eV/nm2 are counted as 1."""
    contacts, h = contact_list(x, topo, L), 1e-5
    H = np.empty((9 * N, 9 * N))
    for m in range(9 * N):
        step = np.zeros(9 * N)
        step[m] = h
        step = step.reshape(-1, 3)
        H[m] = (energy_gradient(x + step, topo, contacts)[1]
                - energy_gradient(x - step, topo, contacts)[1]).ravel() / (2*h)
    lam = np.linalg.eigvalsh((H + H.T) / 2)[3:]
    return np.sum(np.log(np.maximum(lam, 1.0))), int(np.sum(lam < 1.0))


# ---- symmetry, reachability and stationary law on a small complete case
n_found, n_total, asymmetry, law_error = seven_site_test()
draw = -np.log(1 - rng.random(400000))
threshold_rate = np.mean(draw >= 1.5)
assert abs(threshold_rate - np.exp(-1.5)) < 0.004   # six standard errors

# ---- crystal start
x_ideal, rows0 = crystal()
topo0 = bond_tables(rows0)
assert np.all(ring_sizes(rows0) == 6)
e0, x0 = relax_tightly(x_ideal + rng.normal(0, 0.01, x_ideal.shape), topo0)
hinge_rigid = np.degrees(2 * np.arcsin(np.sqrt(3) * L / 8 / (2 * B0)))

# ---- randomize, then cool
KT_HOT, KT_START, KT_END = 1.0, 0.5, 0.1
HOT_MOVES, HOT_WORK, COOL_WORK = 45, 8000, 19000
x, rows, e = x0, rows0, e0
hot = dict(forbidden=0, early=0, late=0, accepted=0)
cool = dict(hot)
begin = evaluations
while hot["accepted"] < HOT_MOVES and evaluations - begin < HOT_WORK:
    x, rows, e, outcome = metropolis_step(x, rows, e, KT_HOT)
    hot[outcome] += 1
e_hot = e
spread_hot = geometry(x, bond_tables(rows))[1].std()
begin = evaluations
dropped.clear()
while evaluations - begin < COOL_WORK:
    progress = (evaluations - begin) / COOL_WORK
    kT = KT_START * (KT_END / KT_START) ** progress
    x, rows, e, outcome = metropolis_step(x, rows, e, kT)
    cool[outcome] += 1
topo = bond_tables(rows)
e, x = relax_tightly(x, topo)

# ---- the network and its energy, checked from distances alone
D = image_distances(x)
bonded = D[:N, N:] < 0.21
assert np.all(bonded.sum(1) == 4) and np.all(bonded.sum(0) == 2)
assert all(bonded[s, o] for s in range(N) for o in rows[s])
assert connected_components(bond_graph(rows))[0] == 1
e_definition = energy_by_definition(x, rows)
assert abs(e - e_definition) < 1e-7
shaken = x + rng.normal(0, 0.02, x.shape)
contacts = contact_list(shaken, topo, L)
way = rng.normal(size=x.shape)
slope = np.sum(energy_gradient(shaken, topo, contacts)[1] * way)
numeric = (energy_gradient(shaken + 1e-6 * way, topo, contacts)[0]
           - energy_gradient(shaken - 1e-6 * way, topo, contacts)[0]) / 2e-6
assert abs(slope - numeric) < 1e-4 * (1 + abs(slope))
assert hot["accepted"] > 0 and cool["accepted"] > 0
assert e0 < e < e_hot
r, at_si, at_o = geometry(x, topo)
r0, at_si0, at_o0 = geometry(x0, topo0)
rings = ring_sizes(rows)
assert np.mean(rings == 6) < 0.9
old = {tuple(p) for p in ends_of(rows0)}
kept = np.mean([tuple(p) in old for p in ends_of(rows)])
hops = shortest_path(bond_graph(rows), unweighted=True)
oo_contact = D[N:, N:][hops[N:, N:] > 2].min()

# ---- audit of early rejection
sample = rng.permutation(len(dropped))[:25]
wrong = 0
for m in sample:
    y, t, threshold = dropped[m]
    wrong += relax(y, t, steps=300)[0] <= threshold

# ---- history dependence: transpose, relax, transpose back, relax
costs, gaps = [], []
while len(gaps) < 8:
    move = random_move(rows)
    if move is None:
        continue
    new, (a, b, c, d, o1, o3) = move
    e1, y = relax(bridge(x, [(o1, a, c), (o3, b, d)]), bond_tables(new),
                  steps=300, ftol=1e-7)
    e2, y = relax(bridge(y, [(o1, a, b), (o3, c, d)]), topo,
                  steps=300, ftol=1e-7)
    costs.append(e1 - e)
    gaps.append(e2 - e)
gaps = np.array(gaps)

# ---- fixed volume
GPA = const.e * 1e27 / 1e9                     # GPa per eV/nm3
box2 = L * 1.001
p1 = pressure(x, topo, L)
e_wide, x_wide = relax_tightly(x * 1.001, topo, box2)
p2 = pressure(x_wide, topo, box2)
work = -(p1 + p2) / 2 * (box2 ** 3 - L ** 3)
assert abs(e_wide - e - work) < 5e-3
bulk = -(p2 - p1) / np.log(box2 ** 3 / L ** 3)

# ---- distant Coulomb energy and vibrations
coul = far_coulomb(x, rows, 5.5)
assert abs(coul - far_coulomb(x, rows, 5.0)) < 5e-3
coul_shift = (coul - far_coulomb(x0, rows0, 5.5)) / N
T_USE = 673.0
kT_use = const.k * T_USE / const.e
stiff, soft = log_stiffness(x, topo)
stiff0, soft0 = log_stiffness(x0, topo0)
vib_shift = 0.5 * kT_use * (stiff - stiff0) / N

print(f"Seven-site networks reached / counted: {n_found} / {n_total}")
print(f"Largest proposal asymmetry: {asymmetry:.1e}")
print(f"Largest relative error of Boltzmann law: {law_error:.1e}")
print(f"Threshold acceptance at dE = 1.5 kT: {threshold_rate:.4f}"
      f" (exp(-1.5) = {np.exp(-1.5):.4f})")
print(f"SiO2 units: {N}; density: {DENSITY:.2f} g/cm3; box edge: {L:.4f} nm")
print(f"Si-O length b: {B0} nm; k_b: {KB:.0f} eV/nm2")
print(f"k_Si: {KSI} eV; k_O: {KO} eV; preferred cos(Si-O-Si): {COS_O}")
print(f"Contact distances SiSi, SiO, OO: {CUT_SS}, {CUT_SO}, {CUT_OO} nm;"
      f" k_r: {KREP:.0f} eV/nm2")
print(f"Crystal hinge angle from density, rigid bonds: {hinge_rigid:.1f} deg")
print(f"Crystal hinge angle after relaxation: {at_o0.mean():.1f} deg")
print(f"Crystal strain energy: {e0 / N:.4f} eV per SiO2")
print(f"Randomizing kT: {KT_HOT} eV = {KT_HOT * const.e / const.k:.0f} K")
print(f"Cooling kT: {KT_START} to {KT_END} eV")
for name, c in (("Randomizing", hot), ("Cooling", cool)):
    print(f"{name} trials: {sum(c.values())}; forbidden {c['forbidden']},"
          f" early {c['early']}, late {c['late']}, accepted {c['accepted']}")
print(f"Strain energy after randomizing: {e_hot / N:.3f} eV per SiO2")
print(f"Strain energy of final network: {e / N:.3f} eV per SiO2")
print(f"Total final energy, program / definition: {e:.6f} /"
      f" {e_definition:.6f} eV")
print(f"Si-O length mean, spread: {r.mean():.4f}, {r.std():.4f} nm")
print(f"O-Si-O angle mean, spread: {at_si.mean():.1f}, {at_si.std():.1f} deg")
print(f"O-Si-O spread, crystal / randomized: {at_si0.std():.1f} /"
      f" {spread_hot:.1f} deg")
print(f"Si-O-Si angle mean, spread: {at_o.mean():.1f}, {at_o.std():.1f} deg")
print(f"Si coordination min, max: {bonded.sum(1).min()}, {bonded.sum(1).max()}")
print(f"O coordination min, max: {bonded.sum(0).min()}, {bonded.sum(0).max()}")
print("Shortest rings by Si count: " + ", ".join(
    f"{int(k)}: {int(np.sum(rings == k))}" for k in np.unique(rings)))
print(f"Crystal Si-Si links surviving: {100 * kept:.0f} %")
print(f"111 intensity ideal, relaxed crystal, final: {bragg(x_ideal):.3f},"
      f" {bragg(x0):.3f}, {bragg(x):.3f} (1/N = {1 / N:.3f})")
print(f"Closest O-O beyond one tetrahedron: {oo_contact:.3f} nm")
print(f"Early rejections found wrong: {wrong} of {len(sample)} audited")
print(f"Cost of a transposition, min / median: {min(costs):.2f} /"
      f" {np.median(costs):.2f} eV (8 trials)")
print(f"Return-trip energy gap, median size / largest size:"
      f" {np.median(abs(gaps)):.3f} / {abs(gaps).max():.3f} eV")
print(f"Return trips within 0.01 eV: {int(np.sum(abs(gaps) < 0.01))} of 8")
print(f"Residual pressure: {p1 * GPA:.2f} GPa; bulk modulus:"
      f" {bulk * GPA:.1f} GPa")
print(f"Linear estimate of volume change if released: {100*p1/bulk:.1f} %")
print(f"Distant Coulomb shift, final - crystal: {coul_shift:.3f} eV per SiO2")
print(f"kT at {T_USE:.0f} K: {kT_use:.4f} eV")
print(f"Vibrational free-energy shift at {T_USE:.0f} K:"
      f" {vib_shift:.4f} eV per SiO2")
print(f"Modes under 1 eV/nm2, crystal / final: {soft0} / {soft}")
print(f"Energy evaluations in all: {evaluations}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Seven-site networks reached / counted: 465 / 465
Largest proposal asymmetry: 0.0e+00
Largest relative error of Boltzmann law: 1.3e-13
Threshold acceptance at dE = 1.5 kT: 0.2228 (exp(-1.5) = 0.2231)
SiO2 units: 64; density: 2.20 g/cm3; box edge: 1.4264 nm
Si-O length b: 0.161 nm; k_b: 3000 eV/nm2
k_Si: 4.0 eV; k_O: 0.8 eV; preferred cos(Si-O-Si): -0.8
Contact distances SiSi, SiO, OO: 0.36, 0.3, 0.28 nm; k_r: 1000 eV/nm2
Crystal hinge angle from density, rigid bonds: 147.1 deg
Crystal hinge angle after relaxation: 148.1 deg
Crystal strain energy: 0.0035 eV per SiO2
Randomizing kT: 1.0 eV = 11605 K
Cooling kT: 0.5 to 0.1 eV
Randomizing trials: 180; forbidden 0, early 157, late 7, accepted 16
Cooling trials: 711; forbidden 22, early 666, late 8, accepted 15
Strain energy after randomizing: 0.171 eV per SiO2
Strain energy of final network: 0.086 eV per SiO2
Total final energy, program / definition: 5.513419 / 5.513419 eV
Si-O length mean, spread: 0.1614, 0.0012 nm
O-Si-O angle mean, spread: 109.4, 4.2 deg
O-Si-O spread, crystal / randomized: 0.4 / 6.3 deg
Si-O-Si angle mean, spread: 142.9, 15.1 deg
Si coordination min, max: 4, 4
O coordination min, max: 2, 2
Shortest rings by Si count: 3: 9, 4: 40, 5: 125, 6: 153, 7: 57
Crystal Si-Si links surviving: 65 %
111 intensity ideal, relaxed crystal, final: 0.500, 0.485, 0.037 (1/N = 0.016)
Closest O-O beyond one tetrahedron: 0.275 nm
Early rejections found wrong: 0 of 25 audited
Cost of a transposition, min / median: 2.18 / 4.17 eV (8 trials)
Return-trip energy gap, median size / largest size: 0.016 / 1.258 eV
Return trips within 0.01 eV: 3 of 8
Residual pressure: -0.76 GPa; bulk modulus: 19.6 GPa
Linear estimate of volume change if released: -3.9 %
Distant Coulomb shift, final - crystal: -0.640 eV per SiO2
kT at 673 K: 0.0580 eV
Vibrational free-energy shift at 673 K: 0.0456 eV per SiO2
Modes under 1 eV/nm2, crystal / final: 1 / 0
Energy evaluations in all: 37576
ALL CHECKS PASSED
```
